**Stationary facets and corner clipping in simultaneous deposition and sputtering**

**Setting and conventions**

Oxide is deposited from a high-density plasma over a long, straight aluminium line, while vertically incident ions sputter the growing surface. The line carries an oxide liner of thickness d on its top and sides. Its outer cross-section is a rectangle of width w and height H, so the moving surface is oxide until the metal is exposed.

The coordinate x runs across the line from its centre. The height h(x,t) is measured from the initial outer top surface. The angle θ lies between the surface normal and the vertical, and s = tan θ is the magnitude of the slope. A positive normal rate V means growth.

D0 is the gross deposition rate on a horizontal surface, and S0 is the sputter rate there. The net horizontal rate is D0 − S0. Y(θ) is the sputter yield per ion, and y = Y(θ)/Y(0). The ion flux per unit of surface area is proportional to cos θ, hence

V(θ) = D(θ) − S0 cos θ · y(θ).  (1)

The yield ratio is taken to be continuous. It rises strictly from 1 at θ = 0 to a single maximum ymax at θm, then falls strictly to 0 at θ = π/2. The slope of the maximum is sm = tan θm. Redeposition and shadowing are left out.

**Result**

(a) A plane facet is stationary where V(θ) = 0. For directional deposition, D(θ) = D0 cos θ, an inclined facet with θ < π/2 is stationary where

y(θ) = D0/S0.  (2)

For 1 < D0/S0 < ymax there are two such angles, θ1 < θm < θ2. They merge at θm when D0/S0 = ymax.

(b) Under directional deposition, the surface over the line is

h(x,t) = min over s ≥ 0 of [ s(w/2 − |x|) + t(D0 − S0 y(s)) ], |x| < w/2.  (3)

Its edge, at |x| → w/2, moves vertically at the rate D0 − S0 ymax. The initial corner is therefore clipped if and only if D0/S0 < ymax.

(c) If D0/S0 ≥ ymax, the surface tends, as t grows, to a hat with two plane faces at θm, which moves vertically at the rate of its edge:

h(x,t) − t(D0 − S0 ymax) → (w/2 − |x|) tan θm.  (4)

The hat comes to rest if and only if D0/S0 = ymax. Its height is then (w/2) tan θm, which equals w/2 for faces at 45°. For larger D0/S0 the hat keeps rising. For smaller D0/S0 the edge sinks until the metal is exposed at the time tx given in (5).

(d) When the corner is clipped, the metal edge under the liner is exposed at

tx = min of d(1 + s)/(S0 y(s) − D0), taken over slopes with y(s) > D0/S0.  (5)

These statements hold while the deposit in the neighbouring gap lies below the edge of the film on the line and, when the corner is clipped, only until tx. Dividing V by cos θ gives the vertical rate D0 − S0 y, which is at most D0. The gap deposit starts at −H and so stays below −H + D0 t. It cannot meet the edge before

tg = H/(S0 ymax).  (6)

The limit in (c) therefore refers to lines whose height H exceeds S0 ymax t at every time considered.

**A model line**

Let the yield ratio have the assumed form

y = cos θ (1 + 2 sin²θ) = (1 + 3s²)/(1 + s²)^(3/2).  (7)

Its derivative is dy/ds = 3s(1 − s²)/(1 + s²)^(5/2). The maximum thus lies at s = 1, or θm = π/4, and ymax = √2.

The stationary angles follow in closed form. With c = cos θ, equation (7) reads y = 3c − 2c³. Setting c = √2 cos φ turns this into y = −√2 cos 3φ. With ψ = arccos[D0/(√2 S0)], equation (2) then gives

cos θ1 = √2 cos[(π − ψ)/3], cos θ2 = √2 cos[(π + ψ)/3].  (8)

Assume S0 = 2 nm/s, D0 = 2.5 nm/s, w = 300 nm, H = 800 nm and d = 20 nm. The ratio D0/S0 = 1.25 is below ymax = 1.41, so the corner is clipped although the horizontal surface grows.

| Quantity in the model | Value |
|---|---|
| Stationary angle θ1 | 26.4° |
| Stationary angle θ2 | 60.0° |
| Sinking rate of the edge | 0.328 nm/s |
| Exposure time tx of the metal edge | 120 s |
| Growth on a horizontal surface during tx | 59.8 nm |
| Time limit tg from (6) | 283 s |

The exposure time is shorter than tg, so the gap deposit does not interfere with it.

Raising D0 to 2.83 nm/s, with S0 unchanged, brings the ratio to ymax and holds the edge at its initial height. The hat then tends to the height w/2 = 150 nm. At the time tg, equation (3) gives an apex height of 133 nm.

**First derivation: the height equation and the Hopf formula**

*The equation.* A surface element moving at V along its normal changes its height at fixed x at the rate V/cos θ. Directional deposition in (1) gives

∂h/∂t = G(∂h/∂x), G(p) = D0 − S0 y(|p|).  (9)

Here p is the signed slope and y is regarded as a function of slope magnitude. An inclined plane is stationary where G = 0, which is (2). The monotonic rise and fall of y give the two angles in (a).

*The initial shape.* Replace the vertical walls by walls of large finite slope S. The initial surface is then

h(x,0) = min over |p| ≤ S of [ p x + |p| w/2 ].

For |x| ≤ w/2 the bracket is nonnegative and vanishes at p = 0, so the minimum is the flat top. For |x| > w/2 the minimum lies at |p| = S with p opposite in sign to x. It equals −S(|x| − w/2), which is the wall.

*The solution.* This initial surface is concave and Lipschitz continuous, and G is continuous. Under these conditions the Hopf formula gives the viscosity solution of (9). Each supporting line moves at its own vertical rate, and the surface is the lower envelope of the lines:

h(x,t) = min over |p| ≤ S of [ p x + |p| w/2 + t G(p) ].

Since G is even, the minimum is reached with p x = −s|x|, where s = |p|. This yields (3) with s limited to S.

*The vertical wall.* Let ℓ = w/2 − |x| > 0. A minimising slope cannot give a larger value than s = 0, so sℓ ≤ S0 t(ymax − 1). The minimising slope is thus bounded independently of S. Once S exceeds this bound, the result no longer depends on it, and (3) holds for the vertical wall.

*The corner.* As ℓ → 0, the minimum in (3) tends to t times the smallest value of G. That value is D0 − S0 ymax. The edge sinks below its initial height exactly when this rate is negative, which proves (b).

*The hat.* Subtract the motion of the edge from (3):

h − t(D0 − S0 ymax) = min over s ≥ 0 of [ sℓ + t S0(ymax − y(s)) ].

Choosing s = sm shows that the right side is at most smℓ. Any minimising slope s* therefore satisfies S0(ymax − y(s*)) ≤ smℓ/t, so y(s*) → ymax as t → ∞. The maximum is single and y tends to 0 for steep slopes, hence s* → sm. Both terms in the bracket are nonnegative, so the right side is at least s*ℓ. The two bounds meet at smℓ, which proves (4). At the centre ℓ = w/2, and the height relative to the edge is (w/2) tan θm.

*The metal edge.* The metal corner lies at |x| = w/2 − d and height −d. By (3), h does not increase with |x|, so this corner is the first metal to be reached. It remains covered while

s d + t(D0 − S0 y(s)) > −d for every s ≥ 0.

Slopes with y(s) ≤ D0/S0 set no limit. Each of the others sets the limit t < d(1 + s)/(S0 y(s) − D0), and the smallest limit is (5).

**Second derivation: waves of surface slope**

*The conservation law.* On the right half of the line let s = −∂h/∂x. Differentiating (9) with respect to x gives

∂s/∂t + ∂G(s)/∂x = 0.  (10)

Initially s = 0 on the flat top, and s jumps to a large value S at x = w/2. Equation (10) with these two states is a Riemann problem. Its entropy solution depends on ξ = (x − w/2)/t, and s does not decrease with ξ. Smooth parts satisfy G′(s) = ξ. A jump from a smaller slope sL to a larger slope sR moves at

σ = [G(sR) − G(sL)]/(sR − sL).

By Oleinik's condition, the graph of G between sL and sR lies on or above the chord that joins its end points.

*The slope at the edge.* Let se be the slope just inside the wall. Since G is bounded, the speed of the jump from se to S tends to 0 as S → ∞. The chord becomes horizontal, and Oleinik's condition gives G(s) ≥ G(se) for s > se.

The waves inside the edge have ξ ≤ 0. In their smooth parts G′(s) ≤ 0, so G does not increase with s. Their jumps have chords that do not rise, and G lies on or above them. Following the waves from s = 0 to se thus gives G(s) ≥ G(se) for s < se as well. Hence G(se) is the minimum of G and se = sm. By (9), the edge height changes at the rate G(sm) = D0 − S0 ymax. This gives the clipping condition in (b).

*The apex.* The left edge sends out the mirror image of these waves. Where the two sets meet, at x = 0, the signed quantity −∂h/∂x jumps from −s to s. The speed of this jump is 0 because G is even. Oleinik's condition requires G(q) ≥ G(s) for |q| ≤ s. The wave argument, stopped at s instead of se, supplies this inequality. Each half of the line therefore keeps the solution of its own edge.

*The hat.* At fixed x with 0 < x < w/2, ξ tends to 0 from below as t → ∞, so the slope tends to sm. The slopes never exceed sm. Integrating from x to the edge by dominated convergence gives a height above the edge that tends to sm(w/2 − x). Together with the edge rate and the mirror symmetry, this is (4). The hat is stationary exactly when the edge rate vanishes.

*The waves for the model yield.* For (7), the wave train starts with a jump from s = 0 to the slope st at which (y − 1)/s is largest. There dy/ds = (y − 1)/s. In terms of c = cos θ this condition is

(c − 1)(6c⁴ + 6c³ − 5c² − 5c + 1) = 0.

The root at which (y − 1)/s is largest gives θ = 31.4°. The second derivative of y is 3(1 − 7s² + 2s⁴)/(1 + s²)^(7/2), which is negative from st to 1. A continuous fan therefore follows the jump, with

(w/2 − x)/t = 3S0 s(1 − s²)/(1 + s²)^(5/2), st ≤ s ≤ 1.

Integrating the slope from the edge through this fan gives h = s(w/2 − x) + t(D0 − S0 y(s)), in agreement with (3). The leading jump moves inward at S0[y(st) − 1]/st = 1.04 nm/s, independently of D0. In the model with D0 raised to 2.83 nm/s, where the metal stays covered, the two jumps meet and end the flat top after 144 s.

**What each route assumes**

Both routes assume vertical ions, directional deposition, a surface of oxide alone with one yield function, rates that depend on orientation alone, and a gap deposit below the film edge. Both also assume the stated single maximum of y.

The first route assumes that the sharp surface is the viscosity solution of the height equation. It uses the concavity of the initial surface and the continuity of G, and needs no derivative of the yield.

The second route assumes that slope discontinuities obey Oleinik's condition. It uses a smooth yield function whose Riemann solution consists of fans and jumps, and the mirror symmetry of the line. It does not use the Hopf formula.